# Linear channel taper for uniform transport-limited vapour deposition

## Result

A gas carrying a dilute precursor flows along a wide channel. The floor deposits, the ceiling does not. Let $x$ be the distance downstream, $h(x)$ the channel height, $q$ the volume flow per unit width and $D$ the diffusivity. Beyond an entrance region, growth is uniform when the height falls linearly with one particular slope,

$$\frac{dh}{dx}=-\frac{\mathrm{Sh}}{\mathrm{Pe}},\qquad \mathrm{Pe}=\frac{q}{D},\tag{1}$$

where $\mathrm{Sh}$ is the Sherwood number based on the local height. Any other linear slope leaves growth non-uniform. If the floor also consumes precursor as fast as it arrives, the simple balance of section 1 shows that the flow-weighted mean concentration $c$ falls in proportion to the height:

$$\frac{c}{c_0}=\frac{h}{h_0}=1-\frac{x}{L},\qquad L=\frac{h_0\,\mathrm{Pe}}{\mathrm{Sh}}.\tag{2}$$

The subscript 0 marks the inlet, and the result holds for $x<L$. Physically, the precursor becomes scarcer downstream, but the distance it must diffuse shrinks by the same factor.

## 1. The simple case: a balance on a slice

Assume steady flow, constant $q$, $D$ and $\mathrm{Sh}$, and a surface so reactive that the concentration at the floor is negligible. The flux into the floor, counted positive, is then

$$J=\mathrm{Sh}\,\frac{D\,c}{h}.\tag{3}$$

A slice of length $dx$ receives $qc(x)$ per unit width, passes on $qc(x+dx)$ and loses $J\,dx$. Hence

$$q\frac{dc}{dx}=-J=-\mathrm{Sh}\,\frac{Dc}{h}.\tag{4}$$

Since $\mathrm{Sh}\,D$ is constant, uniform $J$ means constant $c/h$. Differentiate this ratio and insert (4):

$$\frac{d}{dx}\frac{c}{h}=\frac1h\frac{dc}{dx}-\frac{c}{h^2}\frac{dh}{dx}
=-\frac{c}{h^2}\left(\frac{\mathrm{Sh}\,D}{q}+\frac{dh}{dx}\right).\tag{5}$$

As $c>0$, the left side vanishes if and only if the bracket does, which is (1). This settles both directions within the slice model: the slope (1) gives uniform growth, and uniform growth requires it.

**Limit: total consumption.** Extended to $x=L$, the uniform flux deposits

$$JL=\frac{\mathrm{Sh}\,Dc_0}{h_0}\,\frac{h_0q}{\mathrm{Sh}\,D}=qc_0,$$

the whole supply. The channel closes where the precursor runs out.

## 2. Other linear slopes

Let $h=h_0-sx$ with any $s>0$. Then $dx=-dh/s$, and (4) becomes

$$\frac{dc}{c}=-\frac{\mathrm{Sh}}{\mathrm{Pe}}\frac{dx}{h}=\frac{\mathrm{Sh}}{\mathrm{Pe}\,s}\frac{dh}{h}.$$

Integrating and dividing by $h/h_0$ gives

$$\frac{J}{J_0}=\left(\frac{h}{h_0}\right)^{a-1},\qquad a=\frac{\mathrm{Sh}}{\mathrm{Pe}\,s}.\tag{6}$$

If the taper is too steep, $a<1$ and growth rises downstream. If it is too shallow, $a>1$ and growth falls.

**Limit: parallel channel.** As $s\to0$, the logarithm of (6) is $(a-1)\ln(1-sx/h_0)\to-asx/h_0=-x/L$, so $J/J_0=e^{-x/L}$. This is the usual exponential depletion.

## 3. Why the Sherwood number can stay constant

So far $\mathrm{Sh}$ was assumed constant, although the channel changes shape. For a gentle taper this follows from the flow. Let $y$ be the height above the floor and $\eta=y/h$. Laminar flow between nearly parallel plates has

$$u=\frac qh f(\eta),\qquad f=6\eta(1-\eta),\qquad v=u\,\eta\,\frac{dh}{dx}.\tag{7}$$

The factor 6 makes $\int_0^1f\,d\eta=1$. The vertical velocity $v$ follows from continuity. With $h'=dh/dx$ and $\partial\eta/\partial x=-\eta h'/h$,

$$\frac{\partial u}{\partial x}=-\frac{qh'}{h^2}(f+\eta f'),\qquad
\frac{\partial v}{\partial y}=\frac{qh'}{h^2}(f+\eta f'),$$

and the sum is zero. Since $v/u=\eta h'$, the streamlines are lines of constant $\eta$. Write the local concentration as $C(x,\eta)$. Convection then contains only the derivative along a streamline:

$$u\frac{\partial C}{\partial x}\Big|_y+v\frac{\partial C}{\partial y}
=u\left(\frac{\partial C}{\partial x}\Big|_\eta-\frac{\eta h'}{h}\frac{\partial C}{\partial\eta}\right)+\frac{u\eta h'}{h}\frac{\partial C}{\partial\eta}
=u\frac{\partial C}{\partial x}\Big|_\eta .$$

Neglect diffusion along the channel for now and set this equal to $(D/h^2)\,\partial^2C/\partial\eta^2$. Multiplication by $h^2$ gives

$$q\,h\,f\,\frac{\partial C}{\partial x}=D\frac{\partial^2C}{\partial\eta^2}.\tag{8}$$

Try $C=X(x)\phi(\eta)$. Dividing (8) by $DXf\phi$ leaves a function of $x$ equal to a function of $\eta$, so both equal a constant $-\lambda$:

$$\phi''+\lambda f\phi=0,\quad \phi(0)=0,\quad \phi'(1)=0;\qquad
q\frac{dX}{dx}=-\lambda\frac{DX}{h}.\tag{9}$$

The boundary conditions express the absorbing floor and the inert ceiling. The mean concentration $c=\int_0^1fC\,d\eta$ is proportional to $X$. Comparison with (4) gives $\mathrm{Sh}=\lambda$. The lowest eigenvalue $\lambda_1$ belongs to the slowest decay and survives downstream. Numerical solution of (9) gives $\mathrm{Sh}=2.4304$, by shooting and by a finite-volume eigenvalue calculation alike.

**Limit: plug flow.** For $f=1$ the lowest solution is $\phi=\sin(\pi\eta/2)$, with $\lambda_1=\pi^2/4\approx2.467$. The same function gives a hand estimate for the parabolic flow. Multiplying (9) by $\phi$ and integrating by parts gives $\lambda=\int\phi'^2d\eta/\int f\phi^2d\eta$, and for a trial function this ratio is an upper bound on $\lambda_1$, because a trial function is a mixture of modes with eigenvalues no lower than $\lambda_1$. The numerator is $\pi^2/8$. The denominator is $\int f(1-\cos\pi\eta)/2\,d\eta=1/2$, since $f$ is even and $\cos\pi\eta$ odd about $\eta=1/2$. The bound is therefore again 2.467, only 1.5 % above the computed value.

## 4. The entrance

A uniform inlet concentration contains all modes of (9), so $\mathrm{Sh}$ is not constant at first. Mode $n$ obeys $dX_n/X_n=-(\lambda_n/\mathrm{Pe})\,dx/h$. With the slope (1), $dx=-\mathrm{Pe}\,dh/\lambda_1$, and so

$$X_n\propto\left(\frac h{h_0}\right)^{\lambda_n/\lambda_1}.$$

The flux of each mode is proportional to $X_n/h$. For $n=1$ it is uniform. Relative to it, the second mode fades as

$$\left(\frac{h}{h_0}\right)^{\lambda_2/\lambda_1-1},\qquad \frac{\lambda_2}{\lambda_1}-1=\frac{23.59}{2.4304}-1=8.706.\tag{10}$$

Following (8) numerically from a uniform inlet, and comparing the excess flux at $h/h_0=0.60$ and $0.45$, gives an exponent of 8.72 on a mesh of 240 cells. The small excess over (10) is discretisation error: the converged sum over the modes of (9) gives 8.707.

The plateau lies below the simple estimate $\mathrm{Sh}\,Dc_0/h_0$, because only part of the inlet precursor belongs to the first mode. The modes are orthogonal with weight $f$, so the inlet profile $C=c_0$ has first coefficient $c_0\int f\phi_1d\eta/\int f\phi_1^2d\eta$. Its contribution to the mean, divided by $c_0$, is

$$\frac{\left(\int_0^1 f\phi_1\,d\eta\right)^2}{\int_0^1 f\phi_1^2\,d\eta}=0.8956.\tag{11}$$

The remaining 10 % of the precursor feeds the extra growth near the inlet.

## 5. A surface that reacts at a finite rate

Let the surface consume precursor at the rate $J=kC_w$, with constant $k$ and floor concentration $C_w$. Take the developed solution of section 3, which has $C_w=0$ and uniform flux $J$, and add the constant $J/k$. Equation (8) still holds, since it contains only derivatives. The ceiling remains inert and the floor flux is unchanged. The floor concentration is now $J/k$, just what the surface law demands. Averaging gives

$$c=J\left(\frac{h}{\mathrm{Sh}\,D}+\frac1k\right).\tag{12}$$

Thus the same slope works for a first-order surface reaction of any constant $k$, once the profile is developed. Transport limitation is sufficient, but not necessary.

**Limits.** For $k\to\infty$, (12) returns to (3). For finite $k$, the concentration $J/k$ is left over where the height would reach zero. In a numerical test with comparable resistances, $D/k=h_0$, a flow started with the developed profile kept its floor flux constant to within $10^{-6}$ of its value.

## 6. Beyond the gentle taper

A linear taper is a wedge. Put the origin at its apex, with $r$ the distance from it, $\theta$ the angle above the floor and $\alpha$ the full angle. Let the flow be purely radial and inward, $u_r=-(q/r)F(\theta)$, with $\int_0^\alpha F\,d\theta=1$. Try $C=r\phi(\theta)$. The two sides of the full transport equation are

$$u_r\frac{\partial C}{\partial r}=-\frac{q}{r}F\phi,\qquad
D\nabla^2C=\frac Dr(\phi+\phi'').$$

The radius cancels, leaving

$$\phi''+\phi+\mathrm{Pe}\,F\phi=0,\qquad\phi(0)=0,\quad\phi'(\alpha)=0.\tag{13}$$

The floor flux is $(D/r)\,\partial C/\partial\theta=D\phi'(0)$, independent of $r$. Uniform growth therefore survives axial diffusion. Equation (13) only fixes the angle $\alpha$.

Inertia can be included too. For this velocity the angular momentum equation gives $\partial_\theta p/\rho=-2\nu qF'/r^2$, with pressure $p$, density $\rho$ and kinematic viscosity $\nu$. The radial one is

$$-\frac{q^2F^2}{r^3}=-\frac1\rho\frac{\partial p}{\partial r}-\frac{\nu qF''}{r^3}.$$

Differentiate it with respect to $\theta$, insert $\partial_r\partial_\theta p/\rho=4\nu qF'/r^3$ and divide by $-\nu q/r^3$:

$$F'''+4F'-\frac{2q}{\nu}FF'=0,\qquad F(0)=F(\alpha)=0.\tag{14}$$

This is the Jeffery–Hamel equation. The radius has again cancelled, so the radial flow is consistent.

**Limit: small angle.** Set $\theta=\alpha\eta$ and $F=G/\alpha$. Equation (13) becomes $\phi_{\eta\eta}+(\alpha^2+\mathrm{Pe}\,\alpha G)\phi=0$. For small $\alpha$ and small $q\alpha/\nu$, $G$ tends to $6\eta(1-\eta)$, and comparison with (9) gives $\mathrm{Pe}\,\alpha=\lambda_1$, which is (1).

## 7. Worked example: GaAs from trimethylgallium

The following inputs are rough typical values for growth in hydrogen: 76 Torr, 20 slm, a mean gas temperature of 700 K, a channel 15 cm wide and 2.0 cm high at the inlet, and a precursor mole fraction of $10^{-4}$. The wafer lies between $x=10$ and 20 cm. The diffusivity is taken as 0.40 cm²/s at 300 K and 760 Torr, varying as $T^{1.75}/p$:

$$D=0.40\left(\frac{700}{300}\right)^{1.75}\frac{760}{76}=17.6\ \text{cm}^2/\text{s}.$$

At reactor conditions the flow per width is $q=569.5$ cm²/s, so

$$\mathrm{Pe}=\frac{569.5}{17.62}=32.3,\qquad
-\frac{dh}{dx}=\frac{2.430}{32.32}=0.0752,\qquad
L=\frac{2.0}{0.0752}=26.6\ \text{cm}.$$

The angle is 4.3°. The height falls from 1.25 to 0.50 cm across the wafer, and by its end the slice model has used $20/26.6=75$ % of the precursor. With $c_0=1.741\times10^{-4}$ mol/m³,

$$J=\frac{2.430\,(1.762\times10^{-3})(1.741\times10^{-4})}{0.020}=3.73\times10^{-5}\ \text{mol/(m}^2\,\text{s)}.$$

Multiplication by the molar volume of GaAs, 27.15 cm³/mol, gives $1.01\times10^{-9}$ m/s, or 3.64 µm/h. The first-mode share (11) lowers the plateau to 3.26 µm/h.

With the same inlet and flow, the slice model of a parallel channel gives 2.50 µm/h at the upstream wafer edge and 1.72 at the downstream edge. The taper is tied to its flow: if the flow is 10 % too high for it, $a=1/1.1$ and the slice model has growth rising across the wafer from 3.80 to 4.14 µm/h. The shape matters as well. In the slice model, a parabolic ceiling that starts level at the inlet and has the same heights at $x=0$ and 20 cm gives a ratio of 1.56 between the largest and smallest rates over that length.

The slope is proportional to $D$, which is only roughly known. A kinetic-theory (Chapman–Enskog) estimate with Lennard-Jones parameters gives 16.4 to 16.8 cm²/s at reactor conditions, 5 to 7 % below the value used, and the slope would fall by the same fraction.

Pressure drops out of the slope in this model. At fixed molar flow and temperature, both $q$ and $D$ vary as $1/p$, so $\mathrm{Pe}$ stays the same.

## 8. What the example leaves out

**Small effects.** The entrance excess falls below 1 % of the plateau at about 10.15 cm, just past the wafer's leading edge, and the largest rate on the wafer exceeds the smallest by 1.1 %. A wafer placed further upstream would see more.

For the surface, a reaction probability of 0.1 per collision gives $k=10.3$ m/s, against a transport coefficient $\mathrm{Sh}\,D/h_0=0.214$ m/s. By (12) the rate falls by the factor $1/(1+0.214/10.29)=0.980$, with the gas density taken at 700 K. The thinner gas at a 920 K floor would raise the loss from 2.0 to 2.7 %. The numerical solution from a uniform inlet gives 0.984. The difference comes from the inlet profile, since (12) holds for a developed one. The spread over the wafer stays at 1.1 %.

Solving (13) and (14) changes the required slope by 0.04 % when axial diffusion is included without inertia, and by 0.01 % with both. The pressure drop to the wafer's end is 0.02 Torr. Buoyancy is weak: its ratio to inertia, $g\,\Delta T\,h_0/(Tu_0^2)$, is 0.015 for an inlet speed $u_0=285$ cm/s and a temperature difference $\Delta T=440$ K.

**The large effect: thermal diffusion.** Let the floor be at 920 K and the ceiling at 480 K. In a temperature gradient the heavy precursor drifts towards the cold side, away from the growing surface. With $n$ the molar gas density, $Y$ the precursor mole fraction and $\alpha_T$ the thermal diffusion factor, the upward flux is

$$-nD\left(\frac{\partial Y}{\partial y}+\alpha_TY\frac{\partial\ln T}{\partial y}\right).$$

If $T$ depends on $\eta$ alone, so do $n$, $D$ and the viscosity at the nearly constant pressure. The molar flow then has the form (7), with another $f$, and the equation for $Y$ separates as before. The linear law survives with a different eigenvalue in place of $\mathrm{Sh}$.

Take viscosity and heat conductivity proportional to $T^{0.7}$, and keep $\mathrm{Pe}$ defined at 700 K. Variable properties alone give $\mathrm{Sh}=2.426$, almost the old value. Adding thermal diffusion with $\alpha_T=1$, a rough value, gives 1.931. The slope must drop by 21 %, to 0.0597. The plateau rate drops too, from 3.26 to 2.55 µm/h at the new slope. If the old taper is kept, (6) with $a=1.9307/2.4304=0.794$ predicts that growth rises across the wafer by the factor

$$\left(\frac{0.496}{1.248}\right)^{0.794-1}=1.21.$$

The numerical solution gives 1.19. It also contains the entrance excess at the upstream edge, which (6) omits. With the retuned slope, the computed fluxes at $h/h_0=0.40$ and $0.25$ agree to within 0.01 %. These points lie at 20.1 and 25.1 cm, beyond the wafer, because the gentler taper lengthens $L$ to 33.5 cm. On the wafer itself the entrance excess has had less time to fade, and it leaves a spread of about 2 %.

**The real reactor.** A pressure of some tens of Torr, a hot floor near 900 K and a few µm/h are ordinary conditions for this process. Using 75 % of the precursor by the wafer's end is a demanding choice, because it makes uniformity depend strongly on the taper. Of the simplifications tested here, the neglect of thermal diffusion matters most. The 21 % correction is itself only as good as the assumed $\alpha_T$ and temperature profile: with $\alpha_T$ between 0.5 and 1.5 it ranges from 11 to 30 %. A real gas also needs some length to warm up, several centimetres in this example, and over that length $T$ does not depend on $\eta$ alone. Side walls, reactions in the gas and deposits on the ceiling are not sized here. The slope (1) is therefore a starting value, to be adjusted by changing the flow or the taper until the measured thickness is as level as possible. The numerical output below lists the inputs and the main results.

## Calculated quantities

```
INPUTS (rough typical values)
pressure 76 Torr; hydrogen 20 slm
gas, floor, ceiling T: 700, 920, 480 K
channel width 15 cm; inlet height 2.0 cm
wafer from 10 to 20 cm
D at 300 K, 1 atm: 0.40 cm2/s; T power 1.75
precursor mole fraction 1.0e-04
GaAs lattice constant 0.565 nm
hydrogen viscosity 1.60e-05 Pa s; Prandtl 0.7
reaction probability 0.1; Soret 1.0
viscosity and conductivity T power 0.7
MODEL RESULTS
flow per width q 569.5 cm2/s; inlet speed 285 cm/s
D in reactor 17.62 cm2/s; Pe 32.32
Sherwood number 2.4304; by finite volumes 2.4304
required slope 0.07520; angle 4.30 deg
depletion length L 26.60 cm
height at wafer edges 1.248, 0.496 cm
inlet precursor concentration 1.741e-04 mol/m3
deposition flux 3.728e-05 mol/(m2 s)
GaAs molar volume 27.15 cm3/mol
uniform growth rate, simple model 3.644 um/h
precursor used by wafer end 75.2 %
parallel channel at wafer edges 2.502, 1.718 um/h
flow 10% high, taper unchanged: 3.804, 4.136 um/h
curved channel, same end heights: max/min 1.557
NEGLECTED EFFECTS
second eigenvalue 23.590; entrance exponent 8.706
entrance exponent measured by marching 8.722
first-mode share 0.8956; plateau rate 3.263 um/h
entrance excess below 1 % after 10.16 cm
wafer spread with entrance 1.08 %
surface rate constant 10.29 m/s
transport coefficient at inlet 0.214 m/s
finite k: plateau ratio 0.9841
finite k: wafer spread 1.13 %
slow surface test: max flux deviation 6.8e-07
Reynolds number q/nu 12.49
slope change, axial diffusion -0.04 %
slope change, with inertia too 0.01 %
Sh with variable properties 2.4257
Sh with thermal diffusion too 1.9307
retuned slope 0.05974; change -20.6 %
old taper, hot gas: end/start growth 1.188
retuned taper: far flux ratio 0.99995
buoyancy/inertia ratio 0.0152; Rayleigh 1.66
pressure drop 0.0208 Torr
```
